# How Far MOS Accumulation Capacitance Falls Below the Oxide Capacitance

**Question.** A metal-oxide-silicon capacitor is biased into strong accumulation at room temperature, with 1 V across the oxide. By what fraction does its capacitance still fall short of the oxide capacitance, and how does that fraction scale with voltage, temperature, oxide thickness and doping?

**Answer.**

## Two capacitances in series

Take n-type silicon with uniform density $N$ of donors, all taken as ionized, accumulated with electrons by a positive gate. The gate is an ideal metal, the oxide holds no charge or traps, and the electrons in the silicon are in equilibrium. The algebra uses atomic units, $e=\hbar=m_e=4\pi\varepsilon_0=1$, so potentials and energies share a unit. Numbers are given in V, eV and nm.

Let $x$ run from the oxide interface into the silicon. The potential $\psi(x)$ is measured from the neutral bulk, and its value at $x=0$ is $\psi_s>0$. An electron's energy is lowered by $\psi$, so the bands bend down towards the oxide. The silicon carries charge $-Q$ per area and the gate carries $+Q$.

For an oxide of thickness $t$ and relative permittivity $\kappa_{ox}$, Gauss's law gives the field $4\pi Q/\kappa_{ox}$. The oxide drop is therefore

$$W=\frac{4\pi Q t}{\kappa_{ox}}=\frac{Q}{C_{ox}},\qquad C_{ox}=\frac{\kappa_{ox}}{4\pi t}.$$

Measured from flat band, the gate voltage is the sum of this drop and the silicon bending, $V_G-V_{FB}=Q/C_{ox}+\psi_s$. The measured capacitance per area is the differential one, $C=dQ/dV_G$. Differentiating the voltage with respect to $Q$ gives

$$\frac1C=\frac1{C_{ox}}+\frac1{C_s},\qquad C_s=\frac{dQ}{d\psi_s}.$$

The shortfall is then

$$s=1-\frac{C}{C_{ox}}=\frac{r}{1+r},\qquad r=\frac{C_{ox}}{C_s}.$$

What remains is to find how much extra bending the silicon needs for a little extra charge.

## The silicon charge with Boltzmann statistics

With Boltzmann statistics the electron density is $n=Ne^{v}$, where $v=\psi/kT$. Holes are rarer than donors in the bulk and rarer still under accumulation, so they are dropped. The charge density is $N-n$, and Poisson's equation reads

$$\psi''=-\frac{4\pi}{\kappa_s}(N-n)=\frac{4\pi N}{\kappa_s}\left(e^{\psi/kT}-1\right).$$

Multiply both sides by $2\psi'$. The left side becomes the derivative of $(\psi')^2$, and the right side is also a total derivative. Integrating from the bulk, where $\psi=\psi'=0$, gives

$$(\psi')^2=\frac{8\pi N}{\kappa_s}\left[kT(e^{v}-1)-\psi\right]
=\frac{8\pi NkT}{\kappa_s}\left(e^{v}-1-v\right).$$

Gauss's law at the interface relates the silicon surface field $F_s=-\psi'(0)$ to the charge, $\kappa_sF_s=4\pi Q$. Hence $Q^2=\kappa_s^2F_s^2/16\pi^2$. From here on $v$ denotes the surface value $\psi_s/kT$:

$$Q^2=\frac{\kappa_sNkT}{2\pi}\left(e^{v}-1-v\right).$$

Differentiate with respect to $\psi_s$, using $dv/d\psi_s=1/kT$:

$$2Q\,C_s=\frac{\kappa_sN}{2\pi}\left(e^{v}-1\right).$$

The expression for $Q^2$ allows the replacement $\kappa_sN/2\pi=Q^2/[kT(e^v-1-v)]$. Dividing by $2Q$ and inverting,

$$\frac1{C_s}=\frac{2kT}{Q}\,\frac{e^v-1-v}{e^v-1}
=\frac{2kT}{Q}\left(1-\frac{v}{e^v-1}\right).$$

In strong accumulation $e^v\gg v$ and the bracket tends to one. The factor 2 has a simple origin: the surface density grows as $e^{\psi_s/kT}$, but the charge grows as its square root, $e^{\psi_s/2kT}$, because the layer becomes thinner as it becomes denser.

With $Q=C_{ox}W$, the oxide capacitance cancels from the ratio:

$$r=\frac{C_{ox}}{C_s}=\frac{2kT}{W},\qquad
\boxed{\,s=\frac{2kT}{W+2kT}\,}.$$

At 300 K, $2kT=0.0517$ eV. For $W=1$ V,

$$s=\frac{0.0517}{1.0517}=0.0492.$$

The Boltzmann estimate is thus a shortfall of about 5 percent.

## Why thickness and doping drop out

The density profile explains the cancellation. Where $e^v$ dominates, the first integral reduces to $(v')^2=(8\pi N/\kappa_skT)e^v$, with $v$ now a function of $x$ and $v'<0$. Then

$$\frac{d}{dx}e^{-v/2}=-\frac{v'}2e^{-v/2}=\frac12\sqrt{\frac{8\pi N}{\kappa_skT}},$$

which is constant. So $e^{-v/2}$ rises linearly from its surface value. Evaluated at the surface, its relative slope is $-v'(0)/2=F_s/2kT$. It follows that

$$n(x)=\frac{n_s}{(1+x/\ell)^2},\qquad \ell=\frac{2kT}{F_s}.$$

The total charge of this profile is $n_s\ell$, and half of it lies within $\ell$ of the oxide. The same length fixes the capacitance, since $\kappa_s/(4\pi C_s)=2kT\kappa_s/(4\pi Q)=2kT/F_s=\ell$. The silicon acts like a dielectric slab of thickness $\ell$ in series with the oxide.

At fixed oxide drop, doubling the oxide thickness halves the field, which doubles $\ell$. Both slabs grow in proportion and their ratio stays put. Doping affects how much bending is needed to reach a given charge, but in this limit it does not affect the extra bending for a given fractional increase in charge.

The scaling at fixed temperature is close to $1/W$ when $W\gg2kT$. At 300 K the law gives 9.4 percent at 0.5 V and 2.5 percent at 2 V. At a fixed drop of 1 V, heating from 300 K to 400 K raises the shortfall from 4.9 to 6.4 percent.

These statements were tested by solving the Boltzmann Poisson equation on a grid, without its first integral, and differencing charge against gate voltage. With $10^{15}$ donors per cm³, the cases were 5, 10 and 20 nm oxides at 1 V and 300 K, then a 10 nm oxide at 0.5 V and 2 V, and finally 10 nm at 1 V and 400 K. The largest deviation from the boxed law was 0.23 percent of the shortfall itself. This confirms the algebra, not the use of Boltzmann statistics.

## The opposite limit: near flat band

The boxed law must not be carried to small $W$, where it would give $s\to1$. For $v\ll1$, $e^v-1-v\approx v^2/2$, so

$$Q\approx\sqrt{\frac{\kappa_sN}{4\pi kT}}\;\psi_s=\frac{\kappa_s}{4\pi L_D}\psi_s,
\qquad L_D=\sqrt{\frac{\kappa_skT}{4\pi N}}.$$

The silicon capacitance is then $\kappa_s/(4\pi L_D)$, independent of charge, and

$$r\to\frac{\kappa_{ox}L_D}{\kappa_st}.$$

Here the shortfall does depend on doping and thickness. The universal law requires the surface density to be far above the doping, as well as Boltzmann statistics. These demands pull in opposite directions: more accumulation satisfies the first and endangers the second.

## A 10 nm oxide in numbers

Consider 10 nm of SiO₂ on (100) silicon with $10^{17}$ donors per cm³, at 300 K and a 1 V oxide drop. The relative permittivities are 3.9 and 11.7.

The oxide field is 1 V/10 nm = 1 MV/cm. The silicon surface field is smaller by 3.9/11.7, or 0.333 MV/cm. The oxide capacitance is 0.345 µF/cm², so the charge is 0.345 µC/cm², or $2.16\times10^{12}$ electrons per cm². In the limiting law,

$$C_s=\frac{0.3453\ \mu\mathrm{C/cm^2}}{0.0517\ \mathrm V}=6.68\ \mu\mathrm{F/cm^2},$$

and the series combination is 0.328 µF/cm². The equivalent silicon depth is $\ell=0.0517\ \mathrm V/(0.0333\ \mathrm{V/nm})=1.55$ nm.

If the measured capacitance were read as pure oxide capacitance, the oxide would seem to have thickness $t/(1-s)=10.52$ nm, or 105.2 Å. The excess of 0.52 nm is $\ell$ multiplied by the permittivity ratio 1/3.

The doping correction is small but visible. The Boltzmann surface bending is $v=4.976$, so $e^v\approx145$ and the bracket is $1-4.976/144=0.965$. This gives

$$r=0.0517\times0.965=0.0499,\qquad s=4.75\%.$$

The grid solution of Poisson's equation at this doping also gives 4.75 percent. Both keep every donor ionized. For a donor level 45 meV below the band edge, most donors near the surface capture an electron, the bracket rises to 0.973 and the shortfall to 4.79 percent.

The bending itself is 0.129 V, so the gate stands 1.129 V from flat band when the oxide drop is 1 V. The static ratio $Q/(V_G-V_{FB})$ is then $C_{ox}/1.129$, about 11 percent below $C_{ox}$. The smaller shortfall found above belongs to the differential capacitance, which counts only the added bending per added charge.

## Degeneracy

The Boltzmann surface density is $1.45\times10^{19}$ cm⁻³, while the effective density of states of the conduction band is $N_c=2.74\times10^{19}$ cm⁻³. Their ratio is about one half, so exclusion is no longer negligible.

For parabolic bands, replace the density by $n=N_cF_{1/2}(\eta_b+v)$. Here $\eta_b$ is the bulk Fermi level above the band edge in units of $kT$, and $F_j$ is the normalized Fermi-Dirac integral, for which $dF_{3/2}/d\eta=F_{1/2}$. The same integration of Poisson's equation gives

$$Q^2=\frac{\kappa_skT}{2\pi}\left\{N_c\left[F_{3/2}(\eta_b+v)-F_{3/2}(\eta_b)\right]-Nv\right\}.$$

Differentiation yields $2QC_s=(\kappa_s/2\pi)(n_s-N)$, or

$$\frac1{C_s}=\frac{4\pi Q}{\kappa_s(n_s-N)}.$$

When the bulk terms are negligible, the first equation is a force balance. The electron pressure at the surface, $P=kTN_cF_{3/2}$, equals the electrostatic stress $2\pi Q^2/\kappa_s$. Using this to eliminate $4\pi/\kappa_s=2P/Q^2$,

$$r=\frac{C_{ox}}{C_s}=\frac{2}{W}\,\frac{P}{n_s}.$$

For Boltzmann electrons $P/n_s=kT$, and the earlier law returns. Exclusion raises the pressure per electron, so fewer surface electrons balance the same field and the silicon capacitance falls. In the example the surface density drops to $1.34\times10^{19}$ cm⁻³ and the shortfall becomes 5.14 percent.

The strongly degenerate limit scales differently. Let $\mu_s$ be the Fermi level above the surface band edge. Then $n_s\propto\mu_s^{3/2}$, and $dP=n_s\,d\mu_s$ gives $P=\tfrac25n_s\mu_s$. Hence

$$r\to\frac{4\mu_s}{5W}.$$

Since $P\propto\mu_s^{5/2}$ and $P\propto Q^2$, we have $\mu_s\propto Q^{4/5}\propto(W/t)^{4/5}$. So $r\propto t^{-4/5}W^{-1/5}$. Thickness now matters, and raising the voltage helps only slowly.

A 2 nm oxide with the same 1 V drop shows the trend. Its field is 5 MV/cm. The limiting Boltzmann law asks for a surface density of $3.47\times10^{20}$ cm⁻³, whereas Fermi-Dirac statistics give $1.73\times10^{20}$ cm⁻³. At fixed $Q$, $r$ is inversely proportional to $n_s$ when doping is negligible, so

$$r=0.0517\times\frac{3.47}{1.73}=0.104,\qquad s=9.4\%.$$

The Boltzmann figure of 4.9 percent is too small by nearly half, even before confinement is considered. This case is not yet in the strongly degenerate limit: $\mu_s$ is only about $3.9\,kT$, and $4\mu_s/5W$ gives 0.081 rather than 0.104. A real oxide this thin also leaks by direct tunnelling, which this example ignores.

## Confinement

The classical profile places its highest density at the oxide. A wave function that meets a high barrier must nearly vanish there. Because $\ell$ is of nanometre size, this displacement is not a small correction to the layer.

In an effective-mass model with a hard wall, the states normal to the interface obey

$$\left[-\frac1{2m_z}\frac{d^2}{dx^2}-\psi(x)\right]\chi_i=E_i\chi_i,\qquad\chi_i(0)=0.$$

Motion along the interface gives each valley a constant density of states $m_d/\pi$ per area, including spin. Integrating this over the Fermi function, with Fermi level $\mu$, gives

$$n(x)=\sum_i\frac{g_im_dkT}{\pi}\ln\left[1+e^{(\mu-E_i)/kT}\right]|\chi_i(x)|^2 .$$

On (100) silicon two valleys have $m_z=0.916$ and $m_d=0.19$. The other four have $m_z=0.19$ and $m_d=\sqrt{0.916\times0.19}=0.417$. The sum runs over the levels of both groups, with $g_i=2$ or 4. This density and Poisson's equation are solved together until they agree. Changing the charge by 1 percent either way then gives $dQ/dV_G$.

For the 10 nm example, the density peaks 1.7 nm from the oxide instead of at it. The surface bending rises to 0.18 V and the equivalent silicon depth to 2.77 nm, against 1.63 nm for classical Fermi-Dirac electrons. The capacitance ratio is

$$r=\frac{2.77}{10}\times\frac{3.9}{11.7}=0.092,\qquad s=8.4\%.$$

Grid spacings of 0.1 and 0.2 nm both give 8.44 percent. That agreement measures grid error, not the accuracy of the physical model.

A simple balance shows how confinement scales when one subband dominates. A layer of width $a$ has kinetic energy of order $1/(m_za^2)$ and field energy of order $4\pi Qa/\kappa_s$. Equating them gives

$$a\sim\left(\frac{\kappa_s}{4\pi m_zQ}\right)^{1/3}.$$

The bending across the layer scales as $Qa\propto Q^{2/3}$, so its contribution to $1/C_s$ scales as $Q^{-1/3}$, like $a$. With $Q\propto W/t$ and $C_{ox}\propto1/t$, the corresponding part of $r$ scales as $t^{-2/3}W^{-1/3}$. The Fermi level also moves relative to the subband as electrons are added, which gives $1/C_s$ a further term that is left out here. The scaling therefore describes the confinement part alone and is not a fit to the room-temperature example. It suggests that confinement, like degeneracy, ends the thickness independence and weakens the gain from a larger voltage. The full hard-wall model at $10^{17}$ cm⁻³ bears this out. At 1 V and 300 K the shortfall is 11.0, 8.4 and 6.6 percent for 5, 10 and 20 nm oxides. At 10 nm it is 12.4 percent at 0.5 V and 5.8 percent at 2 V. Over this range $1/C_s$ falls roughly as $Q^{-0.6}$, between the Boltzmann $Q^{-1}$ and the one-subband $Q^{-1/3}$. Heating to 400 K at 10 nm and 1 V raises the shortfall to 9.6 percent.

## What this means for a real device

A 10 nm oxide with substrate doping near $10^{17}$ cm⁻³ is a reasonable thick-oxide case, and the material parameters are rough typical values. At 1 MV/cm the field is about a tenth of a rough breakdown field of 10 MV/cm. With a 3.1 eV barrier and an oxide mass of 0.5, the semiclassical transmission for an electron at the surface band edge is about $10^{-51}$. Confined electrons lie roughly 0.1 eV higher, which raises it by an order of magnitude or so, still far too little for direct tunnelling to disturb the assumed equilibrium. Of the assumptions examined here, that of classical electrons fails most seriously: the full change to the quantum model moves the shortfall from 4.75 to 8.4 percent, and the apparent oxide thickness to 10.9 nm.

The hard wall slightly exaggerates this change. Inside the barrier the wave function decays at the rate $q=\sqrt{2m_{ox}\Phi}$, where $\Phi$ is the barrier height. Continuity of $\chi'/m$ moves the effective wall by $\chi/\chi'=m_{ox}/(m_zq)$, which is 0.086 nm for the heavy normal mass. Subtracting that from the equivalent depth would lower the shortfall to about 8.2 percent. But the light valleys hold roughly half of the accumulated electrons here, and the same formula gives them a shift of about 0.41 nm. The true reduction is therefore larger than 0.086 nm, though smaller than the plain average of the two shifts. Solving the same model with the finite barrier lowers the equivalent depth by about 0.15 nm and gives a shortfall of 8.0 percent.

A polysilicon gate works in the other direction. An n-type gate is depleted by the positive bias that accumulates n-type silicon. With $10^{20}$ donors per cm³, a semiclassical treatment of the gate added to the hard-wall result gives about 10 percent. This is a low estimate, because the gate electrons are also pushed away from the oxide. Treating the gate as (100) silicon with the same quantum model, a stand-in for its mixed grain orientations, gives between 11 and 12 percent. Exchange and correlation, image forces, nonparabolic bands and interface traps are left out of all these values.

The 5 percent figure is therefore sound as the Boltzmann estimate, and it gives the right order of magnitude for this device. It is too small to serve as a correction when oxide thickness is wanted to a few percent: for the 10 nm film it accounts for 0.52 nm of an apparent excess of about 0.9 nm in the hard-wall model. The remaining computed values are in the numerical output.

## Numbers as computed

```
temperature: 300 K
oxide thickness: 10 nm
oxide drop: 1 V
donor density: 1e+17 cm^-3
relative permittivity Si: 11.7
relative permittivity SiO2: 3.9
electron mass, longitudinal: 0.916 m_e
electron mass, transverse: 0.19 m_e
thermal energy kT: 0.025852 eV
twice kT: 0.051704 eV
oxide field: 1 MV/cm
silicon surface field: 0.3333 MV/cm
accumulated charge: 0.3453 uC/cm2
accumulated electrons: 2.155e+12 cm^-2
oxide capacitance: 0.3453 uF/cm2
limit-law silicon capacitance: 6.679 uF/cm2
limit-law total capacitance: 0.3283 uF/cm2
LIMIT-LAW SHORTFALL: 4.916 %
largest relative error of law in tests: 0.23 %
limit-law shortfall at 0.5 V: 9.372 %
limit-law shortfall at 2 V: 2.52 %
limit-law shortfall at 400 K: 6.449 %
apparent oxide thickness, limit law: 10.52 nm
same apparent thickness: 105.2 angstrom
Boltzmann surface bending: 0.1286 eV
Boltzmann surface bending over kT: 4.976
finite-doping bracket: 0.9654
Boltzmann shortfall, finite doping: 4.754 %
same from numerical Poisson: 4.752 %
Boltzmann surface density: 1.45e+19 cm^-3
effective density of states N_c: 2.74e+19 cm^-3
Fermi-Dirac surface density: 1.34e+19 cm^-3
Fermi-Dirac surface bending: 0.1309 eV
Fermi-Dirac shortfall: 5.14 %
quantum surface bending: 0.18 eV
quantum density peak depth: 1.7 nm
quantum shortfall: 8.44 %
quantum shortfall, coarser grid: 8.44 %
apparent oxide thickness, quantum: 10.92 nm
equivalent Si depth, limit law: 1.55 nm
equivalent Si depth, Fermi-Dirac: 1.63 nm
equivalent Si depth, quantum: 2.77 nm
oxide barrier, rough: 3.1 eV
oxide tunnelling mass, rough: 0.5 m_e
wall shift by penetration: 0.086 nm
quantum shortfall with penetration: 8.2 %
polysilicon gate donors: 1e+20 cm^-3
quantum shortfall with n+ poly gate: 10.2 %
log10 of WKB transmission: -50.7
field over rough breakdown field: 0.1
thin oxide thickness: 2 nm
thin oxide field: 5 MV/cm
thin oxide Boltzmann density: 3.47e+20 cm^-3
thin oxide Fermi-Dirac density: 1.73e+20 cm^-3
thin oxide Fermi-Dirac shortfall: 9.39 %
```
